# Singlet-doublet transition of an interacting dot on a large-gap superconductor: test program

```python
# Result under test: a quantum dot with repulsion U, detuning xi from half
# filling and induced local pairing amplitude Gamma (superconducting gap
# Delta -> infinity) changes its ground state from spin doublet to singlet at
#     xi^2 + Gamma^2 = U^2/4 .
# H = xi (n-1) + (U/2)(n-1)^2 - Gamma (d_up^+ d_dn^+ + h.c.)
# Gamma = pi * rho * t^2 (rho: lead density of states per spin, t: tunnelling).
# R = sqrt(xi^2 + Gamma^2). Energies of the example are in meV.
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigvalsh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as const


def fermions(modes):
    """Annihilation operators as explicit sparse matrices (Jordan-Wigner)."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    ops = []
    for m in range(modes):
        op = sp.identity(1, format="csr")
        for k in range(modes):
            factor = sign if k < m else lower if k == m else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    return ops


# ---------- isolated dot with induced pairing, as a 4x4 matrix ----------
UP, DN = [op.toarray() for op in fermions(2)]
NUM = UP.T @ UP + DN.T @ DN
PAIR = UP.T @ DN.T
ONE = np.eye(4)
EVEN = [i for i in range(4) if round(NUM[i, i]) % 2 == 0]
ODD = [i for i in range(4) if round(NUM[i, i]) % 2 == 1]


def dot_matrix(xi, U, gamma):
    """Built from the original form eps_d n + U n_up n_dn, minus eps_d."""
    eps_d = xi - U / 2
    return (eps_d * NUM + U * (UP.T @ UP) @ (DN.T @ DN)
            - gamma * (PAIR + PAIR.T) - eps_d * ONE)


def dot_sectors(xi, U, gamma):
    h = dot_matrix(xi, U, gamma)
    e_even, vec = np.linalg.eigh(h[np.ix_(EVEN, EVEN)])
    e_odd = np.linalg.eigvalsh(h[np.ix_(ODD, ODD)])
    singlet = np.zeros(4)
    singlet[EVEN] = vec[:, 0]
    return e_even, e_odd, singlet


for xi, U, gamma in [(0.3, 1.0, 0.2), (-0.7, 1.3, 0.5), (0.05, 2.0, 1.4)]:
    R = np.hypot(xi, gamma)
    e_even, e_odd, s = dot_sectors(xi, U, gamma)
    assert np.allclose(e_even, [U / 2 - R, U / 2 + R], atol=1e-12)
    assert np.allclose(e_odd, 0.0, atol=1e-12)
    assert abs(s @ NUM @ s - (1 - xi / R)) < 1e-12
    assert abs(s @ PAIR @ s - gamma / (2 * R)) < 1e-12

for xi in (0.0, 0.2, -0.45):
    root = brentq(lambda g: dot_sectors(xi, 1.0, g)[0][0]
                  - dot_sectors(xi, 1.0, g)[1][0], 1e-6, 2.0, xtol=1e-13)
    assert abs(root - np.sqrt(0.25 - xi**2)) < 1e-10
# beyond |xi| = U/2 the singlet is lowest even for very weak pairing
assert dot_sectors(0.51, 1.0, 1e-4)[0][0] < 0


# ---------- self-energy of the superconducting lead ----------
def self_energy_quadrature(omega, gamma, delta, half_band):
    """Integral of t^2 tau3 G_lead tau3 over lead energies, G by inversion."""
    tau3 = np.diag([1.0, -1.0])

    def element(x, row, col):
        lead = np.array([[x * delta, -delta], [-delta, -x * delta]])
        g = np.linalg.inv(1j * omega * np.eye(2) - lead)
        return (gamma / np.pi) * delta * (tau3 @ g @ tau3)[row, col]
    b = half_band / delta
    normal = quad(lambda x: element(x, 0, 0).imag, -b, b, limit=200)[0]
    anomalous = quad(lambda x: element(x, 0, 1).real, -b, b, limit=200)[0]
    return normal, anomalous


for omega, band in [(0.1, 2.0), (0.5, 6.0)]:
    g0, d0 = 0.03, 0.2
    root = np.hypot(omega, d0)
    cut = 2 / np.pi * np.arctan(band / root)
    normal, anomalous = self_energy_quadrature(omega, g0, d0, band)
    assert abs(normal + g0 * omega / root * cut) < 1e-8
    assert abs(anomalous + g0 * d0 / root * cut) < 1e-8


# ---------- interacting dot plus discretised lead with a finite gap ----------
@lru_cache(maxsize=None)
def lead_model_operators(levels):
    c = fermions(2 * (levels + 1))          # order: dot up, dot dn, lead ...
    dim = c[0].shape[0]
    ups = sum(o.T @ o for o in c[0::2]).diagonal()
    dns = sum(o.T @ o for o in c[1::2]).diagonal()
    n1 = c[0].T @ c[0] + c[1].T @ c[1] - sp.identity(dim)
    terms = [n1, n1 @ n1]
    for j in range(1, levels + 1):
        a, b = c[2 * j], c[2 * j + 1]
        hop = c[0].T @ a + c[1].T @ b
        pair = a.T @ b.T
        terms += [hop + hop.T, a.T @ a + b.T @ b, pair + pair.T]
    sectors = []
    for twice_sz in (0, 1):                 # even and odd fermion parity
        idx = np.where(np.rint(ups - dns) == twice_sz)[0]
        sectors.append([t.tocsr()[idx][:, idx] for t in terms])
    return sectors


def lowest(h):
    if h.shape[0] <= 300:
        return eigvalsh(h.toarray(), subset_by_index=[0, 0])[0]
    start = np.random.default_rng(1).standard_normal(h.shape[0])
    return eigsh(h, k=1, which="SA", v0=start, ncv=40, tol=1e-12,
                 return_eigenvectors=False)[0]


def odd_minus_even(xi, U, gamma, delta, levels):
    """Energy of the lowest doublet minus that of the lowest singlet."""
    theta = (np.arange(levels) - (levels - 1) / 2) * np.pi / levels
    energy = delta * np.tan(theta)
    hop = np.sqrt(gamma * delta / levels) / np.cos(theta)
    result = []
    for terms in lead_model_operators(levels):
        h = xi * terms[0] + U / 2 * terms[1]
        for j in range(levels):
            h = h + hop[j] * terms[2 + 3 * j] + energy[j] * terms[3 + 3 * j]
            h = h - delta * terms[4 + 3 * j]
        result.append(lowest(h))
    return result[1] - result[0]


def critical_gamma(xi, U, delta, levels, low, high):
    return brentq(lambda g: odd_minus_even(xi, U, g, delta, levels),
                  low, high, xtol=1e-8 * U)


def critical_xi(U, gamma, delta, levels, high):
    return brentq(lambda x: odd_minus_even(x, U, gamma, delta, levels),
                  0.0, high, xtol=1e-7 * U)


# large gap: the full model must approach the stated boundary, error ~ 1/Delta
limit_rows = []
for xi in (0.0, 0.3):
    target = np.sqrt(0.25 - xi**2)
    errors = []
    for ratio in (100.0, 200.0):
        found = critical_gamma(xi, 1.0, ratio, 3, 0.1, 0.8)
        errors.append(target - found)
        limit_rows.append((xi, ratio, found, target))
    assert 0 < errors[1] < 0.01
    assert abs(errors[0] / errors[1] - 2) < 0.15

# ---------- worked example ----------
U, gamma, delta, temperature = 0.10, 0.03, 0.20, 0.030
meV = 1e-3 * const.e
kT = const.k * temperature / meV

# without repulsion the continuous lead has a known bound-state equation
xi_test = 0.04


def bound_state(w):
    s = np.sqrt(delta**2 - w**2)
    return w * (1 + gamma / s) - np.hypot(xi_test, gamma * delta / s)


w_exact = brentq(bound_state, 1e-6, 0.9 * delta, xtol=1e-14)
w_lead = odd_minus_even(xi_test, 0.0, gamma, delta, 5)
assert abs(w_lead - w_exact) < 1e-5 * w_exact

xi_c = brentq(lambda x: dot_sectors(x, U, gamma)[0][0], 0.0, U, xtol=1e-14)
assert abs(xi_c**2 + gamma**2 - U**2 / 4) < 1e-12


def ground_charge(xi):
    val, vec = np.linalg.eigh(dot_matrix(xi, U, gamma))
    return vec[:, 0] @ NUM @ vec[:, 0]


jump = ground_charge(xi_c - 1e-7) - ground_charge(xi_c + 1e-7)
assert abs(jump - 2 * xi_c / U) < 1e-5


def doublet_weight(xi):
    e_even, e_odd, _ = dot_sectors(xi, U, gamma)
    z_odd = np.exp(-e_odd / kT).sum()
    return z_odd / (z_odd + np.exp(-e_even / kT).sum())


assert abs(doublet_weight(xi_c) - 2 / (3 + np.exp(-U / kT))) < 1e-9

print(f"U = {U:.3f} meV, Gamma = {gamma:.3f} meV, Delta = {delta:.3f} meV")
print(f"temperature = {1e3*temperature:.0f} mK, kT = {1e3*kT:.3f} ueV")
print(f"infinite-gap boundary xi_c = {xi_c:.5f} meV = {xi_c*meV:.4e} J")
print(f"infinite-gap critical Gamma at xi=0: {U/2:.5f} meV")
print("gate sweep, infinite gap (energies in meV, doublet energy = 0):")
print("  xi     R       E_minus   E_plus   n_singlet pair_amp excitation")
for xi in (0.0, 0.02, 0.04, 0.06, 0.08):
    ee, eo, s = dot_sectors(xi, U, gamma)
    print(f"  {xi:.2f}  {(ee[1]-ee[0])/2:.5f}  {ee[0]:+.5f}  {ee[1]:.5f}"
          f"  {s@NUM@s:.4f}    {s@PAIR@s:.4f}   {abs(ee[0]-eo[0]):.5f}")
print(f"charge jump at the infinite-gap boundary = {jump:.4f} electrons")
print(f"infinite-gap doublet weight at xi=0: {doublet_weight(0.0):.5f}, "
      f"at xi_c: {doublet_weight(xi_c):.5f}")
slope = xi_c / np.hypot(xi_c, gamma)
print(f"infinite-gap thermal half-width of crossover in xi = {1e3*kT/slope:.2f} ueV")

print("large-gap test, U=1, 3 lead levels: xi, Delta, Gamma_c, limit")
for row in limit_rows:
    print("  %.1f  %.0f  %.6f  %.6f" % row)
print(f"U=0 bound state: lead model {w_lead:.7f}, continuum {w_exact:.7f} meV")

print("finite gap of the example: levels, xi_c (meV), Gamma_c at xi=0 (meV)")
xi_fin, gam_fin = {}, {}
for levels in (3, 4, 5):
    xi_fin[levels] = critical_xi(U, gamma, delta, levels, 0.06)
    gam_fin[levels] = critical_gamma(0.0, U, delta, levels, 0.01, 0.06)
    print(f"  {levels}  {xi_fin[levels]:.5f}  {gam_fin[levels]:.5f}")
assert abs(xi_fin[5] - xi_fin[4]) < 0.25 * abs(xi_c - xi_fin[5])
assert abs(gam_fin[5] - gam_fin[4]) < 0.25 * abs(U / 2 - gam_fin[5])
xi_est = np.sqrt((U / 2 / (1 + gamma / delta))**2 - gamma**2)
gam_est = brentq(lambda g: g * (1 + g / delta) - U / 2, 0.0, U)
assert abs(gam_est - gam_fin[5]) < abs(U / 2 - gam_fin[5])
assert abs(xi_est - xi_fin[5]) < abs(xi_c - xi_fin[5])
print(f"rescaling estimate: xi_c = {xi_est:.5f}, Gamma_c = {gam_est:.5f} meV")
print(f"finite-gap change (5 levels): xi_c {100*(xi_fin[5]/xi_c-1):.1f} %, "
      f"Gamma_c {100*(gam_fin[5]/(U/2)-1):.1f} %")

U_big = 1.0
big = {n: critical_gamma(0.0, U_big, delta, n, 0.02, 0.6) for n in (4, 5)}
assert big[5] < 0.8 * U_big / 2
print(f"less screened dot, U = {U_big:.1f} meV, xi=0: infinite-gap Gamma_c = "
      f"{U_big/2:.3f} meV")
print(f"  finite gap: {big[4]:.4f} (4 levels), {big[5]:.4f} (5 levels) meV")

# rough sizes of the device and of the other neglected effects
# e^2/C treats the wire as a metal with its charge on the surface. It leaves out
# the field inside the semiconductor, so it is not an estimate of the repulsion U
# of two electrons in one orbital. Gamma^2/spacing gives the order of the change
# in the half-width of the doublet window; the window's centre can move by more.
radius, oxide, length, eps_r, mass = 50e-9, 10e-9, 300e-9, 20.0, 0.025
cap = 2*np.pi*const.epsilon_0*eps_r*length / np.log((radius + oxide)/radius)
charging = const.e**2 / cap / meV
box = (const.hbar*np.pi/length)**2 / (2*mass*const.m_e) / meV
spacing = 3 * box
g_factor, field = 10.0, 0.010
zeeman = g_factor*const.value("Bohr magneton")*field / 2 / meV
band = 1000.0
print(f"wire radius {radius*1e9:.0f} nm, length {length*1e9:.0f} nm, oxide "
      f"{oxide*1e9:.0f} nm, eps_r {eps_r:.0f}, mass {mass:.3f} m_e")
print(f"wrap-gate capacitance {cap*1e15:.2f} fF, e^2/C = {charging:.3f} meV")
print(f"lowest orbital spacing = {spacing:.3f} meV")
print(f"other-orbital scale for window half-width, Gamma^2/spacing = {1e3*gamma**2/spacing:.2f} ueV")
print(f"Zeeman shift, g = {g_factor:.0f}, B = {1e3*field:.0f} mT: "
      f"{1e3*zeeman:.2f} ueV")
print(f"loss of Gamma for half-bandwidth {band/1000:.0f} eV: "
      f"{1 - 2/np.pi*np.arctan(band/delta):.2e} (relative)")
print("OK")
```

Output:

```
U = 0.100 meV, Gamma = 0.030 meV, Delta = 0.200 meV
temperature = 30 mK, kT = 2.585 ueV
infinite-gap boundary xi_c = 0.04000 meV = 6.4087e-24 J
infinite-gap critical Gamma at xi=0: 0.05000 meV
gate sweep, infinite gap (energies in meV, doublet energy = 0):
  xi     R       E_minus   E_plus   n_singlet pair_amp excitation
  0.00  0.03000  +0.02000  0.08000  1.0000    0.5000   0.02000
  0.02  0.03606  +0.01394  0.08606  0.4453    0.4160   0.01394
  0.04  0.05000  +0.00000  0.10000  0.2000    0.3000   0.00000
  0.06  0.06708  -0.01708  0.11708  0.1056    0.2236   0.01708
  0.08  0.08544  -0.03544  0.13544  0.0637    0.1756   0.03544
charge jump at the infinite-gap boundary = 0.8000 electrons
infinite-gap doublet weight at xi=0: 0.99978, at xi_c: 0.66667
infinite-gap thermal half-width of crossover in xi = 3.23 ueV
large-gap test, U=1, 3 lead levels: xi, Delta, Gamma_c, limit
  0.0  100  0.495916  0.500000
  0.0  200  0.497938  0.500000
  0.3  100  0.396241  0.400000
  0.3  200  0.398102  0.400000
U=0 bound state: lead model 0.0437280, continuum 0.0437280 meV
finite gap of the example: levels, xi_c (meV), Gamma_c at xi=0 (meV)
  3  0.02961  0.03883
  4  0.02967  0.03891
  5  0.02970  0.03894
rescaling estimate: xi_c = 0.03147, Gamma_c = 0.04142 meV
finite-gap change (5 levels): xi_c -25.7 %, Gamma_c -22.1 %
less screened dot, U = 1.0 meV, xi=0: infinite-gap Gamma_c = 0.500 meV
  finite gap: 0.2277 (4 levels), 0.2277 (5 levels) meV
wire radius 50 nm, length 300 nm, oxide 10 nm, eps_r 20, mass 0.025 m_e
wrap-gate capacitance 1.83 fF, e^2/C = 0.088 meV
lowest orbital spacing = 0.501 meV
other-orbital scale for window half-width, Gamma^2/spacing = 1.80 ueV
Zeeman shift, g = 10, B = 10 mT: 2.89 ueV
loss of Gamma for half-bandwidth 1 eV: 1.27e-04 (relative)
OK
```
